# When does Thomas–Fermi theory first allow f electrons, and is cerium past that point?

**Question**

The Thomas–Fermi atom has a smooth density and no orbitals. How can it still assign to each angular momentum $l$ a nuclear charge $Z_l$ at which that $l$ first appears? I would like to see the formula $Z_l\approx 0.156\,(2l+1)^3$ derived in two independent ways, with a reason for having $(l+\tfrac12)^2$ rather than $l(l+1)$ in the centrifugal term. And what does it say about f electrons at the nuclear charge of cerium, $Z=58$? Does passing $Z_3$ mean that an f level is bound?

**Answer**

Write the potential energy of an electron in the neutral Thomas–Fermi atom as $V=-Z\phi/r$, in atomic units, with $\phi$ the screening function of the scaled radius $x$. Occupied states of angular momentum $l$ need

$$\max_r\,2Zr\phi>\left(l+\tfrac12\right)^2 ,$$

and the two sides become equal at

$$Z_l=\frac{(2l+1)^3}{6\pi K^{3/2}},\qquad K=\max_x\,x\phi(x)=0.486.$$

The first derivation below counts electrons in classical phase space and uses no wave equation. The second bounds the energy of the radial Schrödinger equation and uses no phase-space counting. Cerium lies above $Z_3=53.65$, so it meets the condition. The condition is necessary but not sufficient for a bound level, and the Thomas–Fermi potential with $Z=58$ turns out to bind no f level.

## The model atom

Use Hartree atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$. The model has a fixed point nucleus of charge $Z$ and $Z$ nonrelativistic electrons with two spin states each. Their density $n(r)$ is spherical, and they interact through the electrostatic mean field, without exchange or correlation. The potential energy $V(r)$ vanishes at infinity, and $Z$ is treated as a continuous variable.

The electrons at radius $r$ fill a Fermi sphere of radius $p_F(r)$, so that

$$n=\frac{p_F^3}{3\pi^2},\qquad \tfrac12p_F^2+V=\mu .$$

Set the chemical potential $\mu$ to zero; Eq. (3) will confirm that this gives the neutral atom. Then $p_F^2=2Z\phi/r$, and Poisson's equation $\nabla^2V=-4\pi n$ for $r>0$ becomes

$$\frac{d^2\phi}{dr^2}=\frac{8\sqrt2}{3\pi}\,Z^{1/2}\,\frac{\phi^{3/2}}{r^{1/2}} .$$

The substitution $r=bx$ with $b=\tfrac12(3\pi/4)^{2/3}Z^{-1/3}$ removes $Z$ and leaves the Thomas–Fermi equation

$$\phi''=\frac{\phi^{3/2}}{x^{1/2}},\qquad \phi(0)=1,\qquad \phi(\infty)=0 . \tag{1}$$

I use the standard properties of its solution: $\phi$ is positive and decreasing, and $x^3\phi$ rises monotonically from $0$ to Sommerfeld's limit $144$.

Let $y=\ln x$. Primes denote $d/dx$ and dots denote $d/dy$. Define

$$G=x\phi,\qquad W=-2r^2V=2Zr\phi=\left(\frac{3\pi Z}{4}\right)^{2/3}G ,$$

and write the maximum of $W$ as $\Lambda^2$:

$$\Lambda^2=\left(\frac{3\pi Z}{4}\right)^{2/3}K,\qquad K=\max G . \tag{2}$$

As a function of $y$, the profile $W$ has a fixed shape, and its height grows as $Z^{2/3}$. The number of electrons is

$$\int n\,d^3r=\frac{4}{3\pi}\int W^{3/2}dy=Z\int_0^\infty x\phi''\,dx=Z\big[x\phi'-\phi\big]_0^\infty=Z . \tag{3}$$

## The maximum of $x\phi$

Both derivations need $K$, which is a property of Eq. (1). Majorana's variables reduce that equation to first order. Put

$$t=\left(\frac{x^3\phi}{144}\right)^{1/6},\qquad q=-\frac{x\phi'}{\phi}=3t^2u .$$

As $x$ runs from $0$ to $\infty$, $t$ rises from $0$ to $1$, and $0\le q\le3$. Differentiation and Eq. (1) give

$$\dot t=\frac{t\,(3-q)}{6},\qquad \dot q=q+q^2-12t^3 .$$

Eliminating $y$ between these two equations yields

$$(1-t^2u)\,\frac{du}{dt}=8\,(tu^2-1),\qquad u(1)=1 ,$$

where the end condition expresses $q\to3$ at large $x$. Expand $u=\sum_m a_m(1-t)^m$ with $a_0=1$, and write $u^2=\sum_m c_m(1-t)^m$, so that $c_m=\sum_{j=0}^{m}a_ja_{m-j}$. Comparing powers gives, for $m\ge1$,

$$(m+1)\left(\tfrac12c_{m+1}-a_{m+1}\right)-(m+8)\,c_m+\tfrac12(m+15)\,c_{m-1}=0 .$$

The coefficient $a_{m+1}$ cancels inside the first bracket. For $m=1$ the relation reads $a_1^2-18a_1+8=0$. Near $t=1$ the quantity $1-t^2u\simeq(2-a_1)(1-t)$ must be positive, which selects $a_1=9-\sqrt{73}$. For each $m\ge2$ the relation is linear in $a_m$ and fixes it from the earlier coefficients.

The original variables follow from $d\ln\phi/dt=-q/\dot t$ and $\phi(0)=1$:

$$J(t)=\int_0^t\frac{s\,u(s)\,ds}{1-s^2u(s)},\qquad x=144^{1/3}t^2e^{2J},\qquad G=144^{1/3}t^2e^{-4J}. \tag{4}$$

The derivatives of $G$ are

$$\dot G=G\,(1-q),\qquad \ddot G=G\,(1-3q+12t^3). \tag{5}$$

A stationary point has $q=1$. It is a maximum if $12t^3<2$ and a minimum if $12t^3>2$. Since $t$ increases with $x$, no maximum can follow a minimum. Since $G$ is positive and vanishes at both ends, it therefore has a single maximum and falls monotonically on either side.

With the series summed through $m=24$, the condition $t^2u=\tfrac13$ gives $t=0.496$, and Eq. (4) gives the position and height of the maximum:

$$x_*=2.10,\qquad K=0.486.$$

Stopping at $m=20$ instead changes $K$ by a fraction 8 × 10⁻⁵. In terms of $\eta=y-\ln x_*$, Eq. (5) and the identity $12t^3=x\sqrt G$ give the shape of the peak:

$$W=\Lambda^2\left[1-\tfrac12\kappa\eta^2+O(\eta^3)\right],\qquad \kappa=2-x_*\sqrt K=0.533. \tag{6}$$

## Derivation 1: counting electrons in phase space

**Step 1: sort the Fermi sphere by angular momentum.** The Thomas–Fermi state has $2/(2\pi)^3$ electrons per unit phase-space volume wherever $p\le p_F(r)$, and none elsewhere. At a point $\mathbf r$, split the momentum into a radial part $p_r$ and a transverse part of magnitude $p_\perp$. The classical angular momentum is $L=rp_\perp$, so surfaces of constant $L$ are cylinders around the radial axis in momentum space. The volume element between neighbouring cylinders is

$$d^3p=2\pi p_\perp\,dp_\perp\,dp_r=\frac{2\pi L\,dL\,dp_r}{r^2}.$$

Multiplying by $4\pi r^2dr$ and by the phase-space density gives

$$dN=\frac{2}{(2\pi)^3}\,4\pi r^2dr\;\frac{2\pi L\,dL\,dp_r}{r^2}=\big(4L\,dL\big)\,\frac{dr\,dp_r}{2\pi}. \tag{7}$$

**Step 2: integrate over the radial motion.** The cylinder of angular momentum $L$ lies inside the Fermi sphere for

$$p_r^2\le p_F^2-\frac{L^2}{r^2}=\frac{W-L^2}{r^2}.$$

The allowed range of $p_r$ has length $2\sqrt{W-L^2}/r$ where $W>L^2$, and it is empty otherwise. With $dr/r=dy$, the distribution of the electrons over angular momentum is

$$\frac{dN}{dL}=\frac{4L}{\pi}\int_{W>L^2}\sqrt{W-L^2}\;dy . \tag{8}$$

Integrating over $L$ at fixed $y$, from $0$ to $\sqrt W$, gives $(4/3\pi)\int W^{3/2}dy$. By Eq. (3) this equals $Z$, so the distribution accounts for all the electrons.

The right side of Eq. (8) is positive for $0<L<\Lambda$ and zero for $L\ge\Lambda$. Thus $\Lambda=\max_r(rp_F)$ is the largest angular momentum present in the atom. It belongs to an electron on the Fermi surface that moves tangentially at the radius $bx_*$.

**Step 3: attach quantum numbers.** In Eq. (7), the factor $dr\,dp_r/2\pi$ counts radial states, one for each phase-plane area $2\pi$. The factor $4L\,dL$ therefore counts angular and spin states, and there are $2L^2$ of them below $L$. In quantum mechanics the number of angular and spin states with quantum number below $l$ is

$$\sum_{j=0}^{l-1}2(2j+1)=2l^2 .$$

Matching the two counts assigns to the quantum number $l$ the unit interval $l\le L\le l+1$.

The premise of this route is that the whole interval is represented by a single value $L=\lambda$, at which the distribution (8) is evaluated and multiplied by the unit width. For the angular and spin weight to come out right, we need $4\lambda=2(2l+1)$, that is,

$$\lambda=l+\tfrac12 .$$

The number of electrons with quantum number $l$ is then

$$N_l=\frac{2(2l+1)}{\pi}\int_{W>\lambda^2}\sqrt{W-\lambda^2}\;dy . \tag{9}$$

**Step 4: find where the count starts.** Equation (9) is positive if and only if $\Lambda>\lambda$, which is the condition $\max 2Zr\phi>(l+\tfrac12)^2$. Setting $\Lambda=\lambda$ in Eq. (2) and solving for $Z$ gives

$$\boxed{Z_l=\frac{4}{3\pi}\,\frac{(l+\frac12)^3}{K^{3/2}}=\frac{(2l+1)^3}{6\pi K^{3/2}}=0.156\,(2l+1)^3 .} \tag{10}$$

**Step 5: follow the count just above the onset.** As $\Lambda$ approaches $\lambda$ from above, the range of integration in Eq. (9) shrinks to the peak, where Eq. (6) applies. The integral becomes the area of half an ellipse:

$$\int\sqrt{\Lambda^2-\lambda^2-\tfrac12\kappa\Lambda^2\eta^2}\;d\eta=\frac{\pi\,(\Lambda^2-\lambda^2)}{\Lambda\sqrt{2\kappa}} .$$

To first order in $(\Lambda-\lambda)/\lambda$, therefore,

$$N_l\simeq\sqrt{\frac{8}{\kappa}}\;(2l+1)\,(\Lambda-\lambda). \tag{11}$$

The count rises continuously from zero and is linear in $Z-Z_l$ at first. In this route the onset is the charge at which a fractional population begins.

## Derivation 2: bounding the energy of the radial wave equation

Here an electron obeys the Schrödinger equation in the fixed potential $V=-Z\phi/r$. An orbital can be occupied if its energy lies below $\mu=0$, that is, if it is bound. The task is to find the charges $Z$ for which a bound orbital of angular momentum $l$ exists.

**Step 1: write the energy as a quadratic form.** For an orbital $P(r)Y_{lm}/r$ with real $P$, the radial equation is

$$-\frac12\frac{d^2P}{dr^2}+\left[\frac{l(l+1)}{2r^2}+V\right]P=EP .$$

Multiply by $2P$, integrate by parts, and use $W=-2r^2V$:

$$2E\int_0^\infty P^2dr=Q,\qquad Q=\int_0^\infty\left[\left(\frac{dP}{dr}\right)^2+\frac{l(l+1)-W}{r^2}\,P^2\right]dr .$$

A bound state makes $Q$ negative. Conversely, since $V\to0$ at infinity, the continuous spectrum starts at zero. By the Rayleigh–Ritz principle, any smooth, square-integrable trial function with $P(0)=0$, finite kinetic energy and $Q<0$ then proves that a bound state exists.

**Step 2: change to the logarithmic radius.** Put $P=r^{1/2}\chi(y)$. Then

$$\frac{dP}{dr}=r^{-1/2}\left(\dot\chi+\tfrac12\chi\right),\qquad \frac{P^2}{r^2}\,dr=\chi^2dy ,$$

and the radial kinetic term becomes

$$\int_0^\infty\left(\frac{dP}{dr}\right)^2dr=\int_{-\infty}^{\infty}\left(\dot\chi^2+\chi\dot\chi+\tfrac14\chi^2\right)dy .$$

The middle term integrates to the boundary values of $\tfrac12\chi^2=P^2/2r$. These vanish, because a bound state behaves as $r^{l+1}$ at the origin and decays exponentially at infinity. The last term combines with the centrifugal term through $l(l+1)+\tfrac14=(l+\tfrac12)^2$. Abbreviating $l+\tfrac12$ by $\lambda$, we obtain

$$Q=\int_{-\infty}^{\infty}\left[\dot\chi^2+\left(\lambda^2-W\right)\chi^2\right]dy . \tag{12}$$

This identity answers the question about $l(l+1)$. The extra $\tfrac14$ is the part of the radial kinetic energy that no choice of $\chi$ can remove, which is the content of Hardy's inequality.

**Step 3: the necessary condition.** Since $W\le\Lambda^2$ for all $y$,

$$Q\ge\int\dot\chi^2\,dy+\left(\lambda^2-\Lambda^2\right)\int\chi^2\,dy .$$

If $\Lambda\le\lambda$, the right side is positive and there is no bound state. A bound state of angular momentum $l$ therefore requires $\max2Zr\phi>(l+\tfrac12)^2$. By Eq. (2) this means

$$\left(\frac{3\pi Z}{4}\right)^{2/3}K>\frac{(2l+1)^2}{4},\qquad\text{or}\qquad \boxed{Z>\frac{(2l+1)^3}{6\pi K^{3/2}}=Z_l .}$$

**Step 4: a sufficient condition.** For $Z_l$ to describe an onset, binding must also occur not far above it. From Eq. (5), with $q\le3$ and $t\ge0$, we have $\ddot G\ge-8G\ge-8K$. Taylor's theorem about the maximum then gives, for all $\eta$,

$$W\ge\Lambda^2\left(1-\tfrac12C\eta^2\right),\qquad C=8 .$$

Take the Gaussian trial function defined by

$$\chi^2=\frac{1}{\sigma\sqrt{2\pi}}\,e^{-\eta^2/2\sigma^2}.$$

It has $\int\chi^2dy=1$, $\int\eta^2\chi^2dy=\sigma^2$ and $\int\dot\chi^2dy=1/4\sigma^2$. The corresponding $P$ falls faster than any power of $r$ at both ends, so it is admissible. Equation (12) gives

$$Q\le\lambda^2-\Lambda^2+\frac{1}{4\sigma^2}+\tfrac12C\Lambda^2\sigma^2 .$$

The right side is smallest at $\sigma^2=1/(\Lambda\sqrt{2C})$, where

$$Q\le\lambda^2-\Lambda^2+\Lambda\sqrt{C/2}. \tag{13}$$

With $C=8$ this is negative as soon as $\Lambda>1+\sqrt{1+\lambda^2}$.

For a fixed $\chi(y)$, $Q$ decreases as $Z$ grows. Hence there is a single threshold $Z_l^{\rm b}$, below which no level of angular momentum $l$ is bound and above which at least one is. Since $Z\propto\Lambda^3$, Steps 3 and 4 bracket it:

$$1\le\frac{Z_l^{\rm b}}{Z_l}\le\left(\frac{1+\sqrt{1+\lambda^2}}{\lambda}\right)^3 . \tag{14}$$

The upper limit tends to $1$ as $l\to\infty$. So $Z_l$ is a lower bound on the binding threshold for every $l$, and it is the leading term of that threshold in the limit of large $l$ and large $Z$.

**Step 5: the next term.** The minimum of Eq. (12) over normalised $\chi$ is the ground level of the one-dimensional operator $-d^2/dy^2+\lambda^2-W$. Its well is smooth, has a single nondegenerate minimum, and has a depth proportional to $\Lambda^2$. Under these conditions the harmonic-approximation theorem for deep wells gives the ground level from the curvature at the bottom, with a remainder that stays bounded as $\Lambda\to\infty$. The result is the right side of Eq. (13) with $C$ replaced by $\kappa$:

$$Q_{\min}=\lambda^2-\Lambda^2+\Lambda\sqrt{\kappa/2}+O(1).$$

Setting this to zero gives the value of $\Lambda$ at which the first level binds:

$$\Lambda_{\rm b}=\lambda+\tfrac12\sqrt{\kappa/2}+O(1/\lambda),\qquad \tfrac12\sqrt{\kappa/2}=0.258. \tag{15}$$

The shift is the cost of the zero-point motion in the well. Inserting it into Eq. (11) gives $N_l\simeq(2l+1)$. At large $l$, then, the first level binds when the smooth count of Derivation 1 has reached half the capacity of a subshell.

## The onsets, and f against cerium

Equation (10) gives these values:

| $l$ | $(l+\tfrac12)^2$ | $Z_l$ | First integer $Z$ above $Z_l$ |
|---|---|---|---|
| 1 (p) | $9/4$ | 4.22 | 5 |
| 2 (d) | $25/4$ | 19.55 | 20 |
| 3 (f) | $49/4$ | 53.65 | 54 |

Now take the model atom with the nuclear charge of cerium, $Z=58$, which exceeds $Z_3$ by 8.1 percent. Equation (2) gives $\Lambda^2=12.90$, against $\lambda^2=12.25$ for $l=3$. The f condition is met, and the peak of $W$ lies at $r=0.481$ bohr. With $\Lambda=3.592$, the first-order formula (11) assigns $N_3\simeq2.5$ electrons to f states.

That is less than half of the 14 places in an f subshell. Correspondingly, Eq. (15) without its remainder puts the binding threshold at $Z_3^{\rm b}\simeq66$, above cerium. Because Eq. (15) is an expansion for large $l$, deciding the case $l=3$ takes a separate bound, which a square well provides.

Choose the points $t=\tfrac13$ and $t=\tfrac23$, which lie on either side of the maximum. Equation (4) gives $x_1=0.729$ with $G_1=0.372$, and $x_2=5.94$ with $G_2=0.359$. Between them $W\le\Lambda^2$. Outside them, because $G$ falls monotonically away from its peak,

$$W\le W_{\rm out}=\frac{\Lambda^2}{K}\max(G_1,G_2)=9.86.$$

Replacing $W$ by these two upper limits can lower $Q$ but cannot raise it. The replacement is a square well in $y$, with half-width $h$, inner wave number $k$ and outer decay constant $\gamma$:

$$h=\tfrac12\ln\frac{x_2}{x_1}=1.05,\qquad k=\sqrt{\Lambda^2-\lambda^2}=0.809,\qquad \gamma=\sqrt{\lambda^2-W_{\rm out}}=1.54.$$

Measure $\xi$ from the centre of this well. The even solution $\chi_0$ of its zero-energy equation is $\cos k\xi$ inside. Matching value and slope at $|\xi|=h$ gives, outside,

$$\chi_0=A_+e^{\gamma(|\xi|-h)}+A_-e^{-\gamma(|\xi|-h)},\qquad A_\pm=\frac{\cos kh}{2\gamma}\,\big(\gamma\mp k\tan kh\big).$$

Here $kh=0.848$ is below $\pi/2$, and $k\tan kh=0.917$ is below $\gamma$. Both coefficients are therefore positive, and $\chi_0$ has no node. By Sturm's oscillation theorem the square-well form has no negative level, and so $Q\ge0$ for the original $W$ as well.

**At the nuclear charge of cerium, the model has passed the f onset and has a positive smooth f count, but its potential binds no f orbital.**

## What each route assumes

**Both routes** take the potential from the neutral, nonrelativistic Thomas–Fermi atom with $\mu=0$, and they share the constants $K$ and $\kappa$ of Eq. (1). Both let an electron feel the field of the nucleus and of all $Z$ electrons, with no removal of its own charge. This premise makes $W$ vanish at large $r$ and gives it a finite maximum. For a potential with a $-1/r$ tail, $W$ would grow as $2r$, and the condition would exclude no $l$.

**Derivation 1** adds two premises:

- The electrons fill classical phase space uniformly up to zero energy, so that radial states are counted by area and $N_l$ may be fractional.
- Each quantum number $l$ is represented by the single classical value $L=l+\tfrac12$.

The half in the result rests on the second premise. Integrating Eq. (8) over the whole interval $l\le L\le l+1$ would instead start the count at $\Lambda=l$. That would multiply $Z_l$ by $[2l/(2l+1)]^3$, which is 0.63 for f states and tends to $1$ at large $l$. The coefficient of $l^3$ is thus independent of the second premise, while the value at a given $l$ depends on it. In return for its premises, this route supplies a population $N_l$ at every $Z$.

**Derivation 2** adds two different premises:

- The electrons occupy orbitals of the one-particle Schrödinger equation in the Thomas–Fermi potential, which is held fixed and is not recomputed from those orbitals.
- An occupied orbital has negative energy.

It needs no rule connecting $l$ to a classical angular momentum, since $(l+\tfrac12)^2$ follows from the identity (12). The necessary condition $Z>Z_l$ and the bracket (14) hold for every $l$. Identifying $Z_l$ with the charge at which a level first binds takes the further limit $l\to\infty$, in which Eq. (15) gives a relative correction of order $1/l$.